# The binodal temperature of a symmetric hafnia–silica solution, part 2

A disordered mixture of HfO2 and SiO2, glass or melt, can lower its free energy by separating into a silica-rich and a hafnia-rich phase. Energies are counted per cation, $x$ is the fraction of cations that are Hf, $k$ is Boltzmann's constant and $T$ the temperature. Each cation has $z$ nearest cation neighbours, hence $z/2$ pairs per cation. An unlike pair costs $\varepsilon>0$ more than the average of the two like pairs, and $W=z\varepsilon$. For randomly placed cations (the mean-field model) the free energy of mixing, with the linear terms of the pure oxides removed, and its slope are

$$f(x)=kT[x\ln x+(1-x)\ln(1-x)]+Wx(1-x),$$

$$f'(x)=kT\ln\frac{x}{1-x}+W(1-2x).$$

Coexisting phases are the points where one straight line touches the free-energy curve twice. Adding a term linear in $x$ tilts this tangent without moving the contacts. For the symmetric $f$ the tangent is horizontal and the contacts are $x$ and $1-x$. The binodal $T_b$ (the closed formula), the spinodal $T_s$, where $f''=0$, and the top of the gap $T_c$ are

$$T_b=\frac{W(1-2x)}{k\ln[(1-x)/x]},\qquad T_s=4T_cx(1-x),\qquad T_c=\frac W{2k}.$$

The example has $W=0.45$ eV, so $T_c=2611$ K. The film has overall composition $x_0=0.30$, with binodal temperature 2465 K, and is annealed at 1273 K, where $kT=0.1097$ eV. The binodal edges are then $x=0.0190$ and $0.9810$, and the spinodal compositions 0.142 and 0.858. A fraction $\phi=0.292$ of the cations is in the hafnia-rich phase, and separation gains $f(0.30)-f(0.0190)=29.4$ meV per cation. An asymmetric variant adds $W_1x(1-x)(1-2x)$ to the mixing energy, with a trial value $W_1=0.05$ eV.

### Neighbours that are not placed at random

The energy $Wx(1-x)$ assumes random neighbours, although the same energy that drives separation also favours like pairs inside a single phase. The quasi-chemical approximation allows for this through the probability $y$ that an ordered pair is Hf then Si. The like pairs then have probabilities $x-y$ and $1-x-y$. With $z/2$ pairs per cation the free energy is

$$f_q=z\varepsilon y+kT\Big\{\frac z2\big[2y\ln y+(x-y)\ln(x-y)+(1-x-y)\ln(1-x-y)\big]-(z-1)\big[x\ln x+(1-x)\ln(1-x)\big]\Big\}.$$

The first bracket treats pairs as independent and so counts each cation too often; the second corrects this. For random pairs, $y=x(1-x)$, the first bracket is twice the second, the prefactors add to $z-(z-1)=1$, and $f$ is recovered.

Minimising over $y$, the constants $2-1-1$ from the logarithms cancel and

$$z\varepsilon+\frac{zkT}2\ln\frac{y^2}{(x-y)(1-x-y)}=0
\;\Rightarrow\;\frac{y^2}{(x-y)(1-x-y)}=e^{-2\varepsilon/kT}.$$

Reflection symmetry remains, so there is again a horizontal double tangent. Since $f_q$ is stationary in $y$, its slope is the derivative at fixed $y$:

$$\frac z2\ln\frac{x-y}{1-x-y}-(z-1)\ln\frac x{1-x}=0 .$$

With $W=z\varepsilon$ held at 0.45 eV and $z=6$, the edges at 1273 K are 0.0235 and 0.9765. At $x=0.49$, almost at the top, the binodal temperature is 2146 K, about 18 per cent below the mean-field value. Random pairs are one choice of $y$, so the minimum over $y$ cannot lie above $f$: the single phase lowers its free energy by partial clustering. For $z=5000$ the silica-rich edge agreed with the mean-field one to within 0.2 per cent, as it should when each neighbour matters little.

### A glass that cannot flow

A hafnia-rich region takes less volume per cation than a silica-rich one. From rough glass densities of 9.5 and 2.2 g/cm3 the volumes are 0.0368 and 0.0453 nm3. One third of the logarithm of their ratio gives the linear misfit $\eta=0.0697$ between the pure oxides.

If thin lamellae stay joined and the glass does not relax, a lamella of composition $x$ is strained in its plane by $\eta(x-x_0)$, up to sign. With the biaxial modulus $Y$, the stress along each of two directions is $Y$ times the strain. The energy per volume is $2\times\frac12Y\eta^2(x-x_0)^2$, or per cation

$$B(x-x_0)^2,\qquad B=Y\eta^2v,$$

where $v$ is the mean volume per cation. A rough $Y=120$ GPa, taken equal for both phases, gives $B=0.149$ eV. Expanding,

$$B(x-x_0)^2=-Bx(1-x)+B(1-2x_0)x+Bx_0^2 .$$

The last two terms together are linear in $x$: they tilt the tangent but do not move its points of contact. Strain therefore replaces $W$ by $W-B$, and the closed formula survives if $B<W$.

The top falls from 2611 to 1744 K. At fixed composition $T_b$ is proportional to the interaction energy, so the film's binodal temperature falls in the same ratio, to about 1650 K. At 1273 K the edges move to 0.101 and 0.899. The film still separates, but into less extreme phases and with a gain of only 4.7 meV per cation, of which a flat interface in a 4 nm film takes back about half. These numbers rest on equal moduli: if $Y$ rises linearly from 88 GPa in silica to 250 GPa in hafnia and the volumes mix linearly, the edges for this film are about 0.10 and 0.57 if the stack is free to adjust its in-plane size, and about 0.14 and 0.49 if it is clamped at the size of the mixed glass; in both cases the gain is below 1 meV per cation. Even with equal moduli the hafnia-rich lamella carries about 5 GPa, so linear elasticity is strained too. Viscous flow would remove the strain energy and return the system towards the unstrained binodal. Both 1744 K and 1650 K lie above the glass transition of silica, where silica relaxes stress within about a second or less, so they are formal values. At the anneal temperature it matters only if cation diffusion is decoupled from flow: the Eyring estimate of the viscosity, $kT/(D v^{1/3})$, with the diffusivity of $4\times10^{-15}$ cm$^2$/s found below gives about $10^8$ Pa s and a stress relaxation time of milliseconds. That is not the viscosity of silica: 1273 K lies some 200 K below its glass transition, where dry bulk silica is many orders of magnitude more viscous and does not relax within seconds. A silica-rich glass that separates within the anneal is therefore likely to be decoupled in this sense, and free relaxation cannot be taken for granted.

### Crystals below the disordered phases

The binodal compares disordered phases with each other. Crystalline hafnia and the compound hafnon, HfSiO4, can lie lower. Let a crystal of fixed composition $x_c$ lie a depth $d$ per cation below the line joining the pure disordered oxides. Silica-rich glass coexists with it when the tangent to $f$ passes through the crystal's point:

$$f(x)+(x_c-x)f'(x)=-d .$$

For hafnia $x_c=1$. In the entropy part the terms in $\ln(1-x)$ cancel and those in $\ln x$ add to one; in the energy part $x(1-x)+(1-x)(1-2x)=(1-x)^2$. Thus

$$kT\ln x+W(1-x)^2=-d\quad\Rightarrow\quad x\approx e^{-(W+d)/kT}\ \text{for small }x .$$

For hafnon $x_c=1/2$, and the left side is the mean of the expression above and its mirror:

$$\tfrac12\left\{kT\ln[x(1-x)]+W[(1-x)^2+x^2]\right\}=-d\quad\Rightarrow\quad x\approx e^{-(W+2d)/kT}.$$

With trial depths of 0.20 eV for hafnia and 0.15 eV for hafnon, the glass at 1273 K holds $x=0.00273$ beside hafnia and $0.00108$ beside hafnon. Against 0.0190 on the binodal, these are lower by factors of about 7 and 18. Where crystals form whose depth $d$ exceeds $-f$ at the binodal edge (about 2 meV at 1273 K, about 37 meV at 2500 K), the binodal is metastable and no longer gives the final composition of the glass.

### Interface and time

A thin film must also pay for the boundary between its phases. Put the cations on a simple cubic array with six equal bonds, $\varepsilon=W/6$: four within a layer and one to each adjacent layer. At a fixed number of cations, minimising the mean-field free energy over the layer compositions $x_i$ sets the expression below equal to a chemical potential. Between two thick phases on the binodal this is the slope of the common tangent, zero, and so

$$kT\ln\frac{x_i}{1-x_i}+\frac W6\left[4(1-2x_i)+(1-2x_{i-1})+(1-2x_{i+1})\right]=0 .$$

In a uniform phase this reduces to $f'=0$. In a closed film of a few layers the right side need not vanish: for 11 layers at $x_0=0.30$ it is about 0.03 eV, and the outer layers hold 0.026 and 0.986. For a profile joining the two binodal phases at 1273 K, the excess free energy is 0.084 J/m2, with a cation spacing of $v^{1/3}=0.345$ nm. This is for a wall parallel to a cube face and lying between two layers. A wall centred on a layer, or along a face diagonal, costs about 15 per cent more, and the average around a round column about 10 per cent more, which enlarges the column radii below in proportion.

A film of thickness $L$ contains $L/v$ cations per area and gains $L\,\Delta f/v$ by separating, with $\Delta f=29.4$ meV. If the phases form two flat layers, their one interface of energy $\sigma$ is repaid when

$$L>\frac{\sigma v}{\Delta f}=0.73\ \text{nm}.$$

That is about two cation spacings, so it is an estimate of scale. In a layered film of 4.0 nm the interface takes back about 18 per cent of the gain by this estimate, and about 20 per cent in a closed stack of 11 or 12 discrete layers whose outer layers keep six bonds to their own composition (close to 30 per cent if the outer bonds are cut). The threshold applies to layering alone. Columns of radius $R$ running through the film have a wall area of about $2\phi L/R$ per film area, so $L$ cancels and, for separation all the way to the binodal compositions, they are repaid when $R>2\phi\sigma v/\Delta f$, whatever the thickness. A sparse array that leaves the matrix near $x_0$ is repaid when $R>2\sigma v/\Delta g$, where $\Delta g$ is the largest value of $f(x_0)+(b-x_0)f'(x_0)-f(b)$ over the column composition $b$; close to the binodal edge this is about half the former radius. Different energies at the two outer surfaces would change this balance and are left out.

Equilibrium also needs time. Spreading over a distance $\ell$ by diffusion in one dimension takes $t=\ell^2/(2D)$. To cover half the film, 2.0 nm, in an anneal of 5 s requires

$$D=\frac{(2.0\times10^{-7}\ \text{cm})^2}{2\times5\ \text{s}}=4.0\times10^{-15}\ \text{cm}^2/\text{s}.$$

A much less mobile glass can stay mixed although the binodal calls for separation.

### The model beside a gate dielectric

The example is a silicate layer 4.0 nm thick, held at 1273 K for 5 s, as a gate stack might be during dopant activation. The top of the calculated gap lies far above that temperature and belongs to a melt, probably an undercooled one (with a melting point of hafnia near 3050 K and a heat of fusion of 40 to 80 kJ/mol, the model's hafnia liquidus at $x=1/2$ lies at about 2700 to 2840 K), so using the same $W$ for the annealed glass is an extrapolation. Real layers also depart from the single disordered phase assumed here, since hafnia-rich ones can crystallise. For the trial depths above, this lowers the hafnia content of the remaining glass by roughly one order of magnitude. With the rough inputs used, unrelaxed strain lowers the formal top of the gap by about 870 K, against about 460 K for short-range order in the pair approximation with $z=6$. That approximation understates the drop: the exact top of the same cubic lattice lies near 1960 K, about 650 K down, and the pair approximation with $z=4$ gives about 730 K. This ranking hangs on the hafnia density: 9.0 g/cm3 gives about 490 K and 8.5 g/cm3 about 200 K. In this model, with $W=0.45$ eV, free relaxation and a film thick enough for the interface to be neglected, a composition between $x=0.019$ and $x=0.981$ is not stable against separation at 1273 K. Close to these two edges the gain tends to zero, so a film of a few nanometres cannot repay a flat interface there and does not separate into layers. It can still lower its free energy by side-by-side domains that are wide enough, at $x=0.03$ with a radius above about 1.1 nm for a sparse array ($\Delta g\approx40$ meV) and above about 2 nm for complete separation, but outside the spinodal these must be nucleated. Whether the film separates during the anneal depends on that barrier and on its diffusivity. The numerical output below lists the inputs and the main results; the side estimates for unequal moduli, other densities and coordination numbers, stronger asymmetry, the liquidus, other wall positions, closed stacks, columns and viscosity are not part of it.

## Table of computed values

```
interaction W: 0.45 eV per cation
W converted: 43.4 kJ/mol
Boltzmann constant: 8.61733e-05 eV/K
top of gap T_c: 2611 K
rise of T_c per 0.01 eV in W: 58 K
T_b at x=0.01 (same at 0.99): 1114 K
T_b at x=0.02 (same at 0.98): 1288 K
T_b at x=0.05 (same at 0.95): 1596 K
T_b at x=0.10 (same at 0.90): 1901 K
T_b at x=0.20 (same at 0.80): 2260 K
T_b at x=0.30 (same at 0.70): 2465 K
T_b at x=0.40 (same at 0.60): 2576 K
T_b at x=0.50 (same at 0.50): 2611 K
film composition x: 0.30
ln((1-x)/x) of film: 0.8473
spinodal T of film: 2193 K
anneal temperature: 1273 K
kT at anneal: 0.1097 eV
W/kT at anneal: 4.102
binodal x at anneal: 0.0190 and 0.9810
dilute estimate exp(-W/kT): 0.0165
spinodal x at anneal: 0.1421 and 0.8579
hafnia-rich cation fraction: 0.292
free energy gained: 29.4 meV per cation
asymmetry W1: 0.05 eV
asymmetric binodal x: 0.0116 and 0.9695
asymmetric top: 2680 K
asymmetric top at x: 0.423
neighbours in pair model: 6
pair-model binodal x: 0.0235 and 0.9765
pair-model T_b at x=0.49: 2146 K
density HfO2, SiO2 glass: 9.5, 2.2 g/cm3
volume HfO2, SiO2: 0.0368, 0.0453 nm3 per cation
linear misfit: 0.0697
biaxial modulus: 120 GPa
strain coefficient B: 0.149 eV per cation
coherent binodal x: 0.1009 and 0.8991
coherent top: 1744 K
depth of hafnia crystal: 0.20 eV per cation
glass x beside hafnia crystal: 0.00273
depth of hafnon crystal: 0.15 eV per cation
glass x beside hafnon: 0.00108
cation spacing: 0.345 nm
interface energy: 0.084 J/m2
least thickness for layering: 0.73 nm
film thickness: 4.0 nm
anneal time: 5 s
diffusivity needed: 4.0e-15 cm2/s
```
